# Line energy of a step on a ferroelectric domain wall: verification in Python

```python
# Result under test: a step on a domain wall of tension sigma lying in the
# Peierls potential V(u) = V0 sin^2(pi u/a) has the line energy
#     lambda = (2a/pi) sqrt(2 sigma V0)
# u: wall displacement, a: distance between valleys, V0: barrier per area,
# xi = (a/pi) sqrt(sigma/(2 V0)): step width parameter, b: row spacing.
# Working units: nm and mJ/m^2, so that line energies come out in pJ/m
# and energies (mJ/m^2 nm^2) in 1e-21 J.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import ellipkm1

pi = np.pi


def line_energy(sigma, V0, a):
    return 2 * a / pi * np.sqrt(2 * sigma * V0)


def step_width(sigma, V0, a):
    return a / pi * np.sqrt(sigma / (2 * V0))


def full_area_energy(sigma, V0, a):
    def integrand(u):
        V = V0 * np.sin(pi * u / a)**2
        return np.sqrt(2 * sigma * V - V * V)
    return quad(integrand, 0, a, epsabs=1e-12, epsrel=1e-11)[0]


def relaxed_step(sigma, V0, a, spacing=None, pinned=False, full_area=False):
    """Minimize the energy of a wall sampled at rows, starting from a ramp.
    pinned=True holds the middle row on top of the barrier."""
    ramp = a * np.sqrt(sigma / V0)
    h = ramp / 45 if spacing is None else spacing
    n = int(np.ceil(5 * ramp / h))
    y = h * (np.arange(-n, n + 1) if pinned else np.arange(-n, n) + 0.5)
    start = a * np.clip(0.5 + y / ramp, 0, 1)
    free = np.ones(len(y))
    free[0] = free[-1] = 0
    if pinned:
        free[n] = 0

    def parts(u):
        p = np.diff(u) / h
        bend = np.sqrt(1 + p * p) - 1 if full_area else p * p / 2
        return h * sigma * bend.sum(), h * V0 * (np.sin(pi * u / a)**2).sum()

    def energy_and_gradient(u):
        p = np.diff(u) / h
        pull = sigma * (p / np.sqrt(1 + p * p) if full_area else p)
        g = h * V0 * pi / a * np.sin(2 * pi * u / a)
        g[1:] += pull
        g[:-1] -= pull
        return sum(parts(u)), g * free

    res = minimize(energy_and_gradient, start, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=20000, maxfun=40000, maxcor=30,
                                ftol=1e-15, gtol=1e-8))
    return res.fun, y, res.x, parts(res.x)


# --- Line energy, profile and energy partition from direct minimization.
# Tolerances cover the grid error, of relative order (h/xi)^2/72 or so.
worst = 0.0
for sigma_t, V0_t, a_t in [(100., 10., 0.4), (40., 2., 0.7), (9., 0.05, 0.3)]:
    E, y, u, (bend, pot) = relaxed_step(sigma_t, V0_t, a_t, pinned=True)
    target = line_energy(sigma_t, V0_t, a_t)
    worst = max(worst, abs(E / target - 1))
    profile = 2 * a_t / pi * np.arctan(np.exp(y / step_width(sigma_t, V0_t, a_t)))
    assert abs(E / target - 1) < 1e-3
    assert np.max(np.abs(u - profile)) < 2e-3 * a_t
    assert abs(bend / pot - 1) < 5e-3

# --- Full area of the wall: minimization against the integral over u.
E_full_min = relaxed_step(100., 30., 0.4, full_area=True)[0]
assert abs(E_full_min / full_area_energy(100., 30., 0.4) - 1) < 1e-3
slope_coefficient = (1 - full_area_energy(1., 0.01, 1.)
                     / line_energy(1., 0.01, 1.)) / 0.01
assert abs(slope_coefficient - 1 / 6) < 1e-3

# --- Orientation-dependent tension: quadratic coefficient is the stiffness.
p, s0, s2 = sp.symbols("p s0 s2", positive=True)
tilted = (s0 + s2 * sp.atan(p)**2 / 2) * sp.sqrt(1 + p**2)
assert sp.simplify(sp.diff(tilted, p, 2).subs(p, 0) - (s0 + s2)) == 0

# --- Worked example: round values for a 180-degree wall like that in PbTiO3.
# The barrier V0 is an assumption. The real one may be several times larger,
# where the continuum formula clearly overestimates the row-model step energy.
sigma, V0, a = 100.0, 10.0, 0.4
b = a
T, Ps, eps_r, R = 300.0, 0.75, 100.0, 10.0   # K, C/m^2, 1, nm
lam = line_energy(sigma, V0, a)
xi = step_width(sigma, V0, a)
to_meV_per_nm = 1e-21 / const.e * 1e3        # from pJ/m


def ramp_energy(w):
    pot = quad(lambda s: V0 * np.sin(pi * s / w)**2, 0, w)[0]
    return sigma * a * a / (2 * w) + pot


ramp_best = minimize_scalar(ramp_energy, bounds=(0.1, 10), method="bounded").fun
assert abs(ramp_best / (a * np.sqrt(sigma * V0)) - 1) < 1e-6
assert ramp_best > lam

# --- Discrete rows: lowest step and step held on the barrier top.
scan = []
for V in (1.0, 3.0, 10.0, 30.0):
    low = relaxed_step(sigma, V, a, spacing=b)[0]
    top = relaxed_step(sigma, V, a, spacing=b, pinned=True)[0]
    scan.append((V, step_width(sigma, V, a), line_energy(sigma, V, a), low, top))
assert abs(scan[0][3] / scan[0][2] - 1) < 0.01
assert abs(scan[0][4] / scan[0][2] - 1) < 0.01
low_example, top_example = scan[2][3], scan[2][4]
lam_full = full_area_energy(sigma, V0, a)


# --- Temperature: Gaussian self-consistent barrier on a square grid of cells.
# The sheet carries no bound charge. lam_T only puts the reduced barrier into the
# line-energy formula. It is not the step free energy: the step's own fluctuations
# lower that further, to roughly 2.7 pJ/m at 300 K in this model.
def lattice_green(m2):
    """Mean of 1/(4 - 2 cos qx - 2 cos qy + m2) over the Brillouin zone."""
    t = 4 + m2
    return 2 / (pi * t) * ellipkm1(m2 * (8 + m2) / t**2)


q = 2 * pi * np.arange(64) / 64
mode_sum = np.mean(1 / (4.5 - 2 * np.cos(q)[:, None] - 2 * np.cos(q)[None, :]))
assert abs(mode_sum - lattice_green(0.5)) < 1e-9


def thermal_ratio(temp):
    heat = const.k * temp / 1e-21 / (sigma * a * a)
    ratio = 1.0
    for _ in range(3000):
        m2 = 2 * pi**2 * V0 / sigma * (b / a)**2 * ratio
        ratio = np.exp(-2 * pi**2 * heat * lattice_green(m2))
    return ratio


def sampled_cosine(temp, sweeps=5000, L=32):
    """Metropolis average of cos(2 pi u/a) for the nonlinear wall."""
    rng = np.random.default_rng(7)
    kT = const.k * temp / 1e-21
    K, W = sigma * a * a / kT, V0 * b * b / kT
    step = 0.8 / np.sqrt(K)
    x = np.zeros((L, L))
    colour = np.indices((L, L)).sum(axis=0) % 2
    total, kept = 0.0, 0
    for sweep in range(sweeps):
        for c in (0, 1):
            nb = (np.roll(x, 1, 0) + np.roll(x, -1, 0)
                  + np.roll(x, 1, 1) + np.roll(x, -1, 1))
            new = x + step * rng.uniform(-1, 1, (L, L))
            dE = K * (2 * (new**2 - x**2) - (new - x) * nb)
            dE += W * (np.sin(pi * new)**2 - np.sin(pi * x)**2)
            accept = rng.random((L, L)) < np.exp(-np.maximum(dE, 0))
            x = np.where(accept & (colour == c), new, x)
        if sweep >= sweeps // 5:
            total += np.cos(2 * pi * x).mean()
            kept += 1
    return total / kept


T_low = 60.0
ratio_low, sampled_low = thermal_ratio(T_low), sampled_cosine(T_low)
assert abs(ratio_low - sampled_low) < 0.03   # non-Gaussian part is small here
ratio_T, sampled_T = thermal_ratio(T), sampled_cosine(T)
lam_T = line_energy(sigma, V0 * ratio_T, a)

# Roughening: the barrier exponent grows as (T/T_R) ln(1/m2) for small m2.
T_R = 2 * sigma * a * a * 1e-21 / (pi * const.k)
growth = (lattice_green(1e-9) - lattice_green(1e-8)) / np.log(10)
exponent_slope = 2 * pi**2 * const.k * T / 1e-21 / (sigma * a * a) * growth
assert abs(exponent_slope / (T / T_R) - 1) < 1e-4

# --- Step across the polarization: line charge spread as the slope u'(z).
# The separation d of two charge elements (in xi) has density 2d/(pi^2 sinh d).
for d in (0.3, 1.0, 2.5):
    overlap = quad(lambda s: 1 / (pi**2 * np.cosh(s) * np.cosh(s + d)), -40, 40)[0]
    assert abs(overlap - 2 * d / (pi**2 * np.sinh(d))) < 1e-8
mean_log = 2 * quad(lambda d: 2 * d / (pi**2 * np.sinh(d)) * np.log(d), 0, 60,
                    points=[1, 5], limit=200)[0]
charge = 2 * Ps * a * 1e-9
E_charge = (charge**2 / (4 * pi * const.epsilon_0 * eps_r)
            * (np.log(R / xi) - mean_log) * 1e12)

print("INPUTS (round values for a PbTiO3-like wall, barrier assumed)")
print(f"wall tension sigma            {sigma:.0f} mJ/m2")
print(f"Peierls barrier V0            {V0:.0f} mJ/m2")
print(f"valley distance a = row b     {a:.1f} nm")
print(f"temperature                   {T:.0f} K")
print(f"polarization                  {Ps * 100:.0f} uC/cm2")
print(f"relative permittivity         {eps_r:.0f}")
print(f"screening radius              {R:.0f} nm")
print("STEP")
print(f"largest formula error, 3 sets {worst:.1e} (relative)")
print(f"width parameter xi            {xi:.3f} nm")
print(f"largest slope du/dy           {a / (pi * xi):.3f}")
print(f"line energy lambda            {lam:.2f} pJ/m")
print(f"line energy lambda            {lam * to_meV_per_nm:.1f} meV/nm")
print(f"lambda times b                {lam * to_meV_per_nm * b:.1f} meV")
print(f"best straight ramp            {ramp_best:.2f} pJ/m")
print("NEGLECTED EFFECTS")
print(f"full-area line energy         {lam_full:.2f} pJ/m")
print(f"full-area change              {100 * (lam_full / lam - 1):.2f} %")
print(f"slope coefficient (1/6)       {slope_coefficient:.4f}")
print(f"rows: lowest step             {low_example:.3f} pJ/m")
print(f"rows: step on barrier top     {top_example:.3f} pJ/m")
print(f"rows: change of lowest step   {100 * (low_example / lam - 1):.2f} %")
print(f"thermal energy kT             {const.k * T / const.e * 1e3:.1f} meV")
print(f"roughening temperature        {T_R:.0f} K (weak potential)")
print(f"<cos> at {T_low:.0f} K, Gaussian      {ratio_low:.3f}")
print(f"<cos> at {T_low:.0f} K, sampled       {sampled_low:.3f}")
print(f"<cos> at {T:.0f} K, Gaussian     {ratio_T:.3f}")
print(f"<cos> at {T:.0f} K, sampled      {sampled_T:.3f}")
print(f"lambda with reduced barrier   {lam_T:.2f} pJ/m at {T:.0f} K")
print(f"line charge, step across P    {charge * 1e9:.2f} nC/m")
print(f"mean log of separation        {mean_log:.3f}")
print(f"its electrostatic energy      {E_charge:.0f} pJ/m")
print(f"electrostatic energy/lambda   {E_charge / lam:.1f}")
print("SCAN: V0 mJ/m2, xi nm, then pJ/m: lambda, rows lowest, rows top")
for V, x, l, low, top in scan:
    print(f"{V:5.0f} {x:7.3f} {l:8.3f} {low:8.3f} {top:8.3f}")
print("PASS")
```

Output:

```
INPUTS (round values for a PbTiO3-like wall, barrier assumed)
wall tension sigma            100 mJ/m2
Peierls barrier V0            10 mJ/m2
valley distance a = row b     0.4 nm
temperature                   300 K
polarization                  75 uC/cm2
relative permittivity         100
screening radius              10 nm
STEP
largest formula error, 3 sets 1.4e-04 (relative)
width parameter xi            0.285 nm
largest slope du/dy           0.447
line energy lambda            11.39 pJ/m
line energy lambda            71.1 meV/nm
lambda times b                28.4 meV
best straight ramp            12.65 pJ/m
NEGLECTED EFFECTS
full-area line energy         11.20 pJ/m
full-area change              -1.68 %
slope coefficient (1/6)       0.1668
rows: lowest step             10.819 pJ/m
rows: step on barrier top     11.203 pJ/m
rows: change of lowest step   -5.00 %
thermal energy kT             25.9 meV
roughening temperature        738 K (weak potential)
<cos> at 60 K, Gaussian      0.805
<cos> at 60 K, sampled       0.805
<cos> at 300 K, Gaussian     0.163
<cos> at 300 K, sampled      0.214
lambda with reduced barrier   4.60 pJ/m at 300 K
line charge, step across P    0.60 nC/m
mean log of separation        0.084
its electrostatic energy      112 pJ/m
electrostatic energy/lambda   9.9
SCAN: V0 mJ/m2, xi nm, then pJ/m: lambda, rows lowest, rows top
    1   0.900    3.601    3.591    3.591
    3   0.520    6.238    6.183    6.185
   10   0.285   11.388   10.819   11.203
   30   0.164   19.725   15.306   20.703
PASS
```
